# Counting Dangling-Bond Levels from the Inertia of Two LDL Factorisations

A silicon atom at an interface with SiO2 may have three silicon neighbours and no fourth partner. The unpaired hybrid orbital, a dangling bond, can put an electron level into the silicon gap, where it traps charge. For a cluster with several such atoms, the first question is how many levels lie between two energies \(E_1<E_2\). Their wavefunctions are not needed for this. Two factorisations of a sparse matrix give the number, and a rounding-error bound shows when it can be trusted.

## From pivots to a level count

Let \(H\) be the real symmetric \(n\times n\) Hamiltonian in an orthonormal orbital basis, without magnetic field or spin-orbit coupling. Let \(N(\sigma)\) be the number of its eigenvalues below \(\sigma\), counted with multiplicity. Each is an orbital level that holds two electrons. If neither edge is an eigenvalue, the window contains

\[
N(E_2)-N(E_1)
\]

levels. Since \(A=H-\sigma I\) has the eigenvalues \(\lambda_i-\sigma\), \(N(\sigma)\) equals \(n_-(A)\), the number of negative eigenvalues of \(A\).

This number is also the largest dimension of a subspace on which \(x^TAx<0\) for all \(x\neq0\). The eigenvectors with negative eigenvalues span such a subspace, of dimension \(n_-(A)\). A subspace of larger dimension must share a nonzero vector with the span of the other \(n-n_-(A)\) eigenvectors, and there \(x^TAx\ge0\).

Now let \(A=SBS^T\) with \(S\) invertible. Then

\[
x^TAx=(S^Tx)^TB(S^Tx),
\]

and \(x\mapsto S^Tx\) preserves the dimension of subspaces. Hence \(n_-(A)=n_-(B)\), which is Sylvester's law of inertia. In particular, if

\[
PAP^T=LDL^T ,
\]

with \(P\) a permutation, \(L\) unit lower triangular and \(D\) diagonal and nonsingular, then \(N(\sigma)\) is the number of negative entries of \(D\). These entries are not the eigenvalues of \(A\); only their signs are used.

The factorisation is symmetric elimination. For a first pivot \(a\ne0\),

\[
\begin{pmatrix}a&b^T\\ b&C\end{pmatrix}=
\begin{pmatrix}1&0\\ b/a&I\end{pmatrix}
\begin{pmatrix}a&0\\0&C-bb^T/a\end{pmatrix}
\begin{pmatrix}1&b^T/a\\0&I\end{pmatrix}.
\]

Multiplying out restores \(C\), because \(bb^T/a\) is first subtracted and then added. The same step is applied to the Schur complement \(C-bb^T/a\), and so on. Ordinary elimination with the same pivots stores the row \((a,b^T)=a(1,b^T/a)\), so its upper factor is \(U=DL^T\). A sparse LU routine can therefore supply \(D\), provided that it permutes rows and columns alike.

The term \(bb^T/a\) links all remaining neighbours of the eliminated orbital and so creates new nonzeros. If \(b\) has \(m\) nonzeros, the step updates at most \(m^2\) entries. A minimum-degree ordering keeps \(m\) small by eliminating orbitals with few remaining neighbours first.

## Where diagonal pivots fail

Let \(A_k\) be the leading \(k\times k\) block of \(PAP^T\). The triangular form gives \(A_k=L_kD_kL_k^T\), and \(\det L_k=1\), so

\[
d_k=\frac{\det A_k}{\det A_{k-1}},\qquad \det A_0=1 .
\]

A pivot vanishes when \(\sigma\) is an eigenvalue of a leading part of the permuted \(H\), even if it is not an eigenvalue of \(H\). Two equal hybrids that form a bond show this. With energies measured from the hybrid energy and \(\sigma=-d\),

\[
A=\begin{pmatrix}d&V\\V&d\end{pmatrix},\quad
L=\begin{pmatrix}1&0\\V/d&1\end{pmatrix},\quad
D=\begin{pmatrix}d&0\\0&d-V^2/d\end{pmatrix}.
\]

The levels lie at \(\pm|V|\), far from the shift, yet \(D\) diverges as \(d\to0\). In a larger matrix, such huge numbers can swamp the data that decide later signs.

There are two remedies. One is to move the shift within a range free of levels. The other is to eliminate both orbitals together as a \(2\times2\) pivot. Its determinant \(d^2-V^2\) is negative for \(|d|<|V|\), so it contributes one negative and one positive eigenvalue without dividing by \(d\).

## A bound on the rounding error

Let \(u\) be the unit roundoff, and let \(L\), \(U\), \(D\) now denote computed factors. An entry \(s_K\) of the elimination starts from \(s_0=a_{ij}\) and is formed by

\[
s_k=\bigl[s_{k-1}-l_{ik}u_{kj}(1+\epsilon_k)\bigr](1+\delta_k),
\qquad |\epsilon_k|,|\delta_k|\le u .
\]

Solving each line for \(s_{k-1}\) and inserting them in turn gives

\[
a_{ij}=\sum_{k=1}^{K}\frac{l_{ik}u_{kj}(1+\epsilon_k)}{\prod_{m<k}(1+\delta_m)}
+\frac{s_K}{\prod_{m\le K}(1+\delta_m)} .
\]

The last term is \(u_{ij}\) in the upper triangle and \(l_{ij}u_{jj}\), with one more rounding from the division, in the lower one. No term carries more than \(n\) rounding factors, whatever the order of summation. Forming \(H-\sigma I\) adds one factor on the diagonal. A product of \(q\) factors \((1+\delta)^{\pm1}\) differs from 1 by at most \(qu/(1-qu)\). Barring underflow,

\[
|LU-PAP^T|\le\gamma\,|L||U|,\qquad \gamma=\frac{(n+3)u}{1-(n+3)u},
\]

entry by entry. The two spare units in \(n+3\) cover the rounding made in evaluating the bound.

The computed \(U\) need not equal \(DL^T\). With \(F=U-DL^T\),

\[
E\equiv LDL^T-PAP^T=(LU-PAP^T)-LF,\qquad
|E|\le\gamma|L||U|+|L||F| .
\]

Both terms in the definition of \(E\) are symmetric, so \(E\) is symmetric. If \(Ex=\mu x\) and \(x_i\) is the component of largest magnitude, then \(|\mu||x_i|\le\sum_j|E_{ij}||x_j|\le|x_i|\sum_j|E_{ij}|\). The spectral norm of \(E\) is therefore at most its largest absolute row sum. With \(\mathbf 1\) the vector of ones,

\[
\|E\|_2\le\eta=\max_i\bigl[\gamma|L|(|U|\mathbf 1)+|L|(|F|\mathbf 1)\bigr]_i .
\]

Once \(F\) is formed, sparse matrix-vector products suffice; the product \(LDL^T\) is never built.

Let \(\nu(\sigma)\) be the computed number of negative pivots. It is the exact count for \(H+E'\), where \(E'=P^TEP\) and \(\|E'\|_2\le\eta\). On the span of eigenvectors of \(H\) with \(\lambda<\sigma-\eta\), the form \(x^T(H+E'-\sigma I)x\) is negative for \(x\ne0\). On the span with \(\lambda\ge\sigma+\eta\) it is nonnegative. The dimension argument used above gives

\[
N(\sigma-\eta)\le\nu(\sigma)\le N(\sigma+\eta).
\]

To certify an edge \(E_1\), factorise at \(E_1-\delta\) and \(E_1+\delta\), with bounds \(\eta_-\) and \(\eta_+\) both smaller than \(\delta\). Since \(N\) never decreases with energy,

\[
\nu(E_1-\delta)\le N(E_1-\delta+\eta_-)\le N(E_1)
\le N(E_1+\delta-\eta_+)\le\nu(E_1+\delta).
\]

If the outer counts agree, \(N(E_1)\) is fixed. Certifying both edges takes four factorisations instead of two. Unequal counts indicate that a level may lie close to the edge; a bound larger than \(\delta\) leaves the question open.

## What opening a bond can do

The silicon model has five orbitals per atom, \(s,p_x,p_y,p_z,s^*\), with nearest-neighbour hopping and Vogl's parameters. An orbital pointing along the unit vector \(\mathbf d\) to a missing neighbour is

\[
h=\tfrac12\left(s+\sqrt3\,\mathbf d\cdot\mathbf p\right).
\]

Adding \(\Delta hh^T\) to \(H\), with \(\Delta=30\) eV, pushes this hybrid out of the gap region. This is an idealised substitute for a bond to oxygen or hydrogen. Leaving out the term opens a dangling bond.

Let the \(k\) columns of \(W\) be the opened hybrids, so that \(H_{\rm open}=H_{\rm sat}-\Delta WW^T\). Put \(A=H_{\rm sat}-\sigma I\), assumed nonsingular, and consider

\[
K=\begin{pmatrix}A&W\\W^T&I/\Delta\end{pmatrix}.
\]

Eliminating the lower block leaves \(I/\Delta\), which is positive, and \(A-\Delta WW^T=H_{\rm open}-\sigma I\). Eliminating the upper block leaves \(A\) and \(I/\Delta-W^TA^{-1}W\). Both are congruences of the same \(K\), so

\[
N_{\rm open}(\sigma)=N_{\rm sat}(\sigma)+g(\sigma),\qquad
g(\sigma)=n_-\!\left[I/\Delta-W^T(H_{\rm sat}-\sigma I)^{-1}W\right].
\]

The matrix in brackets is \(k\times k\), hence \(0\le g\le k\). A window that was empty gains \(g(E_2)-g(E_1)\) levels: at most \(k\), and possibly fewer.

For one hybrid the matrix is the number \(1/\Delta-G(\sigma)\), where

\[
G(\sigma)=\sum_i\frac{|\langle h|i\rangle|^2}{\lambda_i-\sigma},\qquad
\frac{dG}{d\sigma}=\sum_i\frac{|\langle h|i\rangle|^2}{(\lambda_i-\sigma)^2}\ge0
\]

and \(i\) labels the saturated levels. In an empty gap \(G\) has no pole and does not decrease. Since the saturated levels form a complete set, \(h\) overlaps at least one of them, so \(G\) rises strictly and crosses \(1/\Delta\) at most once. A crossing, if there is one, is the dangling-bond level.

## A nanocrystal with open bonds

The example is a silicon nanocrystal of nominal radius 1.20 nm, standing for one embedded in SiO2. It has 353 atoms, \(5\times353=1765\) orbitals, \(B=608\) Si–Si bonds and 196 outward hybrids. The hybrids balance: \(4\times353=2\times608+196=1412\).

The window is the bulk gap of the same model, from \(E_v=0\) to \(E_c=1.171\) eV. The matrix has 29,741 nonzeros. At \(E_c\), with four bonds open, \(L\) has 191,143 nonzeros, or 12% of the 1,558,495 entries of a full triangle.

If each bond supplies one bonding level below the gap, the saturated crystal should have \(N=B\) at both edges. The counts confirm this:

- Saturated: \(608-608=0\) levels in the window.
- One threefold-coordinated atom open: \(609-608=1\).
- Four such atoms open, at least 1.40 nm apart: \(612-608=4\).
- One twofold-coordinated atom, both hybrids open: \(609-609=0\).

For the first, third and fourth cases, dense diagonalisation gave the same counts at both edges. The \(k\times k\) formula was also tested there: \(g\) goes from 0 to 4 for the four atoms and stays at 1 for the twofold atom.

The last case shows why broken bonds must not be equated with gap levels. Two hybrids on one atom are coupled by \((E_s-E_p)/4\), since their directions have scalar product \(-1/3\). Their common energy is \((E_s+3E_p)/4\). Before coupling to the crystal, the even and odd combinations therefore lie at \((E_s+E_p)/2\) and \(E_p\), so the pair is split. In the full cluster, one level lies at \(-0.13\) eV, below the window. The next is at 1.3606 eV, almost at the saturated crystal's upper gap edge of 1.3608 eV, so no second separate gap level appears in this model.

The choice of window matters too. The saturated crystal's own gap runs from \(-0.63\) to 1.36 eV. A window slightly inside those limits would count the level at \(-0.13\) eV. The upper limit is the less reliable one. The nearest-neighbour model gives a transverse electron mass of about 1.6 free-electron masses, against 0.19 in silicon, and so underestimates how far confinement raises the conduction levels. With a realistic mass, a second level of the twofold atom might separate below the raised edge.

All edges were certified with \(\delta=1.0\times10^{-4}\) eV, but the largest \(\eta\) was \(9.67\times10^{-5}\) eV, only 3% below the limit. This is a bound on the backward error, not an estimate of the error in a level. The nearest level in any of the four cases is 0.13 eV from an edge, so a larger \(\delta\) would have been equally suitable. In a 147-atom cluster, the residual norm formed explicitly was \(6.6\times10^{-7}\) eV, against a bound of \(2.8\times10^{-6}\) eV.

The two-hybrid bond tests the warning. Here \(V=-4.704\) eV and \(d=10^{-13}\) eV. The largest row sum of \(|L||U|\) is close to \(2V^2/d=4.4\times10^{14}\) eV. With \(n=2\), \(\gamma\simeq5u=5.6\times10^{-16}\), which gives \(\eta\simeq0.25\) eV and rules out certification at this \(\delta\). Moving the shift by 0.1 eV reduces the bound to \(2.9\times10^{-13}\) eV.

Bisection on \(\nu(\sigma)\) locates a numbered level. Keep \(\nu(\sigma_{\rm lo})<m\le\nu(\sigma_{\rm hi})\) and halve the interval. If \(\eta\) bounds the error at both ends, the inequalities for \(\nu\) give \(\sigma_{\rm lo}-\eta\le\lambda_m<\sigma_{\rm hi}+\eta\). For one open threefold atom, level \(B+1=609\) lies at 0.552 eV. This value depends on the site: the 88 threefold sites of this crystal, opened one at a time, give 0.50 to 0.61 eV. About thirty sites in each of two larger crystals, of radius 1.5 and 1.8 nm, give 0.50 to 0.58 eV and 0.50 to 0.61 eV, so no clear trend with size appears. In the 147-atom cluster, bisection and diagonalisation both gave 0.580 eV. The four-atom case has levels at 0.496, 0.504, 0.553 and 0.607 eV. Opened one at a time, the same four bonds give 0.500, 0.500, 0.552 and 0.607 eV. The spread therefore comes mainly from different surface surroundings; mutual coupling moves the levels by only about 0.005 eV or less.

## How far the count carries over

The nominal surface area is \(4\pi(1.20\ \text{nm})^2=18.1\ \text{nm}^2\), or \(1.81\times10^{-13}\ \text{cm}^2\). Four levels correspond to \(2.2\times10^{13}\ \text{cm}^{-2}\). This is high: silicon–oxide interfaces before hydrogen treatment typically have roughly \(10^{12}\) to \(10^{13}\ \text{cm}^{-2}\) dangling bonds, and well-annealed ones have far fewer. One open bond on this crystal, \(5.5\times10^{12}\ \text{cm}^{-2}\), is closer to the untreated case. The count describes the chosen sites; it does not predict how many bonds an oxidation process leaves open.

One important electronic simplification is the neglect of repulsion between two electrons on the same dangling bond. For occupation \(q\), take the energy \(\epsilon_0q+Uq(q-1)/2\). Adding the first and second electron costs \(\epsilon_0\) and \(\epsilon_0+U\). If the computed level is read as their mean, the transitions lie \(U/2\) below and above it. With a rough \(U=0.5\) eV, four orbital levels become eight charge-transition levels, from 0.25 to 0.86 eV, all inside the window. An electrical measurement that resolves charge transitions would thus see two per defect in this description.

Repulsion between different defects is still missing. As a rough estimate, treat each defect as a point charge that is neutral when singly occupied. With silicon's bulk permittivity of 11.7, the eight transitions then spread from about 0.01 to 1.07 eV; with a permittivity of 7, two of them leave the window. Both values understate the repulsion for an isolated crystal in oxide. Treated as a silicon sphere of radius 1.3 to 1.5 nm in a medium of permittivity 3.9, with no electrode nearby, the crystal gives pair energies of 0.20 to 0.27 eV, equivalent to a permittivity of only 3 to 4, and four of the eight transitions leave the window. Much of this is a charging energy of the whole crystal, which nearby electrodes or compensating charge would screen. For four defects on so small a crystal, the number of orbital levels in the window therefore does not fix the number of charge transitions there.

The lowest of the four levels is 0.496 eV from the nearest edge. The other effects are compared with that margin, using the smaller cluster for displacement and saturation:

- Moving the open atom 0.01 nm outward lowers its level by 0.15 eV; moving it inward raises it by 0.16 eV. Hoppings were scaled as the inverse square of bond length.
- Changing \(\Delta\) to 15 or 60 eV moves the level by less than 0.01 eV.
- The level in the smaller cluster is 0.03 eV higher than in the main one.
- A rough thermal gap narrowing of 0.05 eV, applied to the upper edge, leaves the count at four. At 300 K, \(kT=0.026\) eV.
- A rough spin-orbit splitting of 0.04 eV raises the valence edge by one third of that, 0.013 eV.

Repulsion on the same bond and an outward displacement of 0.01 nm together lower the first transition by about \(0.25+0.15=0.40\) eV, still less than the margin. The reserve is small: a displacement of 0.0175 nm lowers the level by 0.23 to 0.26 eV, depending on the site, and with the same repulsion leaves the first transition of the two lowest sites only about 0.02 eV above the valence edge. Repulsion between defects, added to that on the same bond as estimated above, uses up nearly all of the margin, or more, even without any displacement. Oxide states, interface strain and disorder are absent from the model, so their effect on the count is not bounded here. The certificate excludes an arithmetical miscount for the given matrix; it says nothing about errors in the matrix itself. The remaining printed values are in the numerical output.

## Computed values

```
bulk window: -0.0000 to 1.1713 eV
hybrid energy 0.2362 eV, bond coupling -4.7044 eV
saturation shift: 30.0 eV
cluster radius 1.20 nm, atoms 353, orbitals 1765
Si-Si bonds B: 608; outward hybrids: 196
nonzeros: H 29741, L 191143, full triangle 1558495
saturated: open hybrids 0, N(Ev) 608, N(Ec) 608, in window 0
one threefold: open hybrids 1, N(Ev) 608, N(Ec) 609, in window 1
four threefold: open hybrids 4, N(Ev) 608, N(Ec) 612, in window 4
one twofold: open hybrids 2, N(Ev) 609, N(Ec) 609, in window 0
certifying half-distance: 1.0e-04 eV
largest error bound at the edges: 9.67e-05 eV
small cluster: radius 0.90 nm, atoms 147
small cluster residual 6.55e-07 eV, bound 2.77e-06 eV
almost zero pivot 1e-13 eV: bound 2.46e-01 eV
same pair, shift moved by 0.1 eV: bound 2.90e-13 eV
saturated cluster edges: -0.6312 and 1.3608 eV
one threefold bond, level by bisection: 0.5517 eV
four threefold bonds, levels B+1 to B+4 (eV): 0.4955 0.5041 0.5526 0.6069
closest pair of the four: 1.404 nm
one twofold atom, levels B to B+2 (eV): -0.6312 -0.1312 1.3606
areal density of counted levels: 2.21e+13 cm^-2
smallest signed distance of the four to an edge: 0.4955 eV
small cluster level: 0.5803 eV, by bisection 0.5803 eV
size effect, small minus main: +0.0287 eV
open atom 0.01 nm outward: level shift -0.1482 eV
open atom 0.01 nm inward: level shift +0.1599 eV
saturation 15 eV: level shift -0.0085 eV
saturation 60 eV: level shift +0.0042 eV
rough repulsion 0.5 eV: transition levels inside window 8 of 8
rough gap narrowing 0.05 eV: count of the four 4
rough spin-orbit splitting 0.04 eV: valence edge rises 0.013 eV
kT at 300 K: 0.0259 eV
```
